# Anisotropy compensation and magnetostriction in Terfenol-D: a single-ion crystal-field model: a program that tests the result

```python
# Model of Tb(x)Dy(1-x)Fe2. Result under test:
#  Stevens factors theta_k = q_k/O_k0(J,J), q_k = sum over minority-spin 4f orbitals of <f_k>,
#  f2=2P2, f4=8P4, f6=16P6 (alpha, beta, gamma for k=2,4,6).
#  Ion Hamiltonian (kelvin): H = -Delta n.J + beta A4 (O40+5 O44) + gamma A6 (O60-21 O64)
#     + alpha D sum_{i<j} e_ij (JiJj+JjJi),  Delta = 2(g-1) muB Bex, e_ij engineering shear,
#  A4, A6 include the radial moments. First order: F = K1 s + K2 p,
#  K1 = -N(5 beta A4<O40> + 10.5 gamma A6<O60>), K2 = 115.5 N gamma A6<O60>,
#  lambda111 = -N D alpha<O20>/(3 c44), strain relaxation adds -(9/2) c44 lambda111^2 to K1.
#  Compensation x_c: F[111] = F[001] for the additive alloy with uniform strain.
import numpy as np, sympy as sp
from math import factorial as fac
from sympy.physics.wigner import wigner_3j
from scipy.special import lpmv, eval_legendre
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.constants import k as kB, physical_constants as pc
muB = pc['Bohr magneton'][0]
rng = np.random.default_rng(1)
KS = (2, 4, 6); NORM = {2: 2, 4: 8, 6: 16}

def Odiag(k, J, M):
    X = J*(J+1)
    if k == 2: return 3*M**2 - X
    if k == 4: return 35*M**4 - (30*X-25)*M**2 + 3*X**2 - 6*X
    return (231*M**6 - (315*X-735)*M**4 + (105*X**2-525*X+294)*M**2
            - 5*X**3 + 40*X**2 - 60*X)

# one-electron moments: symbolic, quadrature, 3j, operator equivalent
c = sp.symbols('c'); mom = {}
xg, wg = np.polynomial.legendre.leggauss(20)
th_l = {2: sp.Rational(-2, 45), 4: sp.Rational(2, 495), 6: sp.Rational(-4, 3861)}
for m in range(4):
    dens = sp.expand((1-c**2)**m*sp.diff(sp.legendre(3, c), c, m)**2)
    for k in KS:
        v = sp.integrate(sp.expand(dens*NORM[k]*sp.legendre(k, c)), (c, -1, 1))/sp.integrate(dens, (c, -1, 1))
        d = lpmv(m, 3, xg)**2
        assert abs(np.sum(wg*d*NORM[k]*eval_legendre(k, xg))/np.sum(wg*d) - float(v)) < 1e-12
        w3 = NORM[k]*(-1)**m*7*wigner_3j(3, k, 3, 0, 0, 0)*wigner_3j(3, k, 3, -m, 0, m)
        assert abs(float(w3) - float(v)) < 1e-12
        assert v == th_l[k]*Odiag(k, 3, m)
        mom[k, m] = mom[k, -m] = v
for k in KS:
    print(f"<f{k}> for m=3,2,1,0:", [str(mom[k, m]) for m in (3, 2, 1, 0)])

ions = {}
for name, nel in (('Tb', 8), ('Dy', 9), ('Ho', 10), ('Er', 11)):
    ms = list(range(3, 3-(nel-7), -1))
    S = sp.Rational(14-nel, 2); J = sum(ms) + S
    q = {k: sum(mom[k, m] for m in ms) for k in KS}
    for k, ck in zip(KS, (2, 2, 4)):
        assert Odiag(k, J, J) == sp.Rational(fac(int(2*J)), fac(int(2*J)-k)*ck)
    th = {k: q[k]/Odiag(k, J, J) for k in KS}
    ions[name] = dict(J=float(J), Jr=J, q=q, thr=th, th={k: float(th[k]) for k in KS},
                      g1=float(S/J), g1r=S/J, ms=ms)
    print(f"{name}3+: J={J}, g-1={S/J}, O20,O40,O60(J,J)={[int(Odiag(k, J, J)) for k in KS]}")
    print(f"   q2,q4,q6 = {q[2]}, {q[4]}, {q[6]}")
    print(f"   alpha,beta,gamma = {th[2]}, {th[4]}, {th[6]} = "
          f"{float(th[2]):.4e}, {float(th[4]):.4e}, {float(th[6]):.4e}")
Tb, Dy, Er = ions['Tb'], ions['Dy'], ions['Er']
assert Tb['th'][2]*Dy['th'][2] > 0 and Tb['th'][4]*Dy['th'][4] < 0 and Tb['th'][6]*Dy['th'][6] < 0
assert Er['th'][2]*Dy['th'][2] < 0 and Er['th'][4]*Dy['th'][4] < 0

# many-electron check: lower |JJ> in determinant space; bit index 2(m+3)+(0 up, 1 down)
def lower(psi):
    out = {}
    for det, a in psi.items():
        for i in range(14):
            if not det >> i & 1: continue
            m = i//2 - 3; moves = []
            if m > -3: moves.append((i-2, np.sqrt(12 - m*(m-1))))
            if i % 2 == 0: moves.append((i+1, 1.0))
            for j, amp in moves:
                if det >> j & 1: continue
                lo, hi = min(i, j), max(i, j)
                nb = bin(det & ((1 << hi) - (1 << (lo+1)))).count('1')
                new = det ^ (1 << i) ^ (1 << j)
                out[new] = out.get(new, 0.0) + a*amp*(-1)**nb
    return out
momf = {key: float(v) for key, v in mom.items()}
for ion in ions.values():
    J = ion['J']; M = J
    psi = {sum(1 << 2*i for i in range(7)) + sum(1 << (2*(m+3)+1) for m in ion['ms']): 1.0}
    while True:
        ex = {k: 0.0 for k in KS}; sz = 0.0
        for det, a in psi.items():
            occ = [i for i in range(14) if det >> i & 1]
            sz += a*a*sum(0.5 - i % 2 for i in occ)
            for k in KS: ex[k] += a*a*sum(momf[k, i//2-3] for i in occ)
        assert abs(sz - ion['g1']*M) < 1e-9
        for k in KS: assert abs(ex[k] - ion['th'][k]*Odiag(k, J, M)) < 1e-9
        psi = lower(psi); n2 = sum(a*a for a in psi.values())
        assert abs(n2 - (J*(J+1) - M*(M-1))) < 1e-8
        if M < -J + 0.25: break
        psi = {d: a/np.sqrt(n2) for d, a in psi.items()}; M -= 1

# matrices
PAIRS = ((0, 1), (1, 2), (0, 2)); n111 = np.ones(3)/np.sqrt(3)
n001 = np.array([0., 0., 1.]); n110 = np.array([1., 1., 0.])/np.sqrt(2)
for ion in (Tb, Dy):
    J = ion['J']; M = np.arange(J, -J-0.5, -1); X = J*(J+1)
    Jp = np.diag(np.sqrt(X - M[1:]*(M[1:]+1)), 1); Jm = Jp.T
    Jv = [(Jp+Jm)/2+0j, (Jp-Jm)/2j, np.diag(M)+0j]
    P4 = np.linalg.matrix_power(Jp, 4) + np.linalg.matrix_power(Jm, 4)
    G = np.diag(11*M**2 - X - 38)
    ion.update(M=M, Jv=Jv, V4=np.diag(Odiag(4, J, M)) + 2.5*P4,
               V6=np.diag(Odiag(6, J, M)) - 21*(G@P4 + P4@G)/4,
               Q=[Jv[i]@Jv[j] + Jv[j]@Jv[i] for i, j in PAIRS])
    R = expm(-2j*np.pi/3*sum(n111[i]*Jv[i] for i in range(3)))
    for V in (ion['V4'], ion['V6']):
        assert np.abs(R@V - V@R).max() < 1e-10*np.abs(V).max()

Bex, A4, A6v, D, c44, a0, T0 = 200., 50., -5., 4000., 50e9, 7.3e-10, 300.
N = 8/a0**3; NK = N*kB; w = 4.5*c44
for ion in (Tb, Dy): ion['Del'] = 2*ion['g1']*muB*Bex/kB
def thermal(ion, k, y):
    p = np.exp(y*(ion['M'] - ion['J'])); return np.sum(p*Odiag(k, ion['J'], ion['M']))/p.sum()

# angular factors at random directions
for ion in (Tb, Dy):
    y = ion['Del']/T0
    for _ in range(4):
        n = rng.normal(size=3); n /= np.linalg.norm(n)
        rho = expm(y*sum(n[i]*ion['Jv'][i] for i in range(3))); rho /= np.trace(rho)
        s = sum((n[i]*n[j])**2 for i, j in PAIRS); p = np.prod(n)**2
        o2, o4, o6 = (thermal(ion, k, y) for k in KS)
        assert abs(np.trace(rho@ion['V4']) - o4*(1-5*s)) < 1e-8*abs(o4)
        assert abs(np.trace(rho@ion['V6']) - o6*(1-10.5*s+115.5*p)) < 1e-7*abs(o6)
        for Q, (i, j) in zip(ion['Q'], PAIRS):
            assert abs(np.trace(rho@Q) - o2*n[i]*n[j]) < 1e-9*o2

def first(ion, T, a4, a6, d):
    y = ion['Del']/T; t = ion['th']
    e4, e6 = t[4]*a4*thermal(ion, 4, y), t[6]*a6*thermal(ion, 6, y)
    return -NK*(5*e4 + 10.5*e6), NK*115.5*e6, -NK*d*t[2]*thermal(ion, 2, y)/(3*c44)
def xc(T, a4, a6, d, ratio=1.0, k2weight=1/9):
    K1t, K2t, lt = first(Tb, T, a4, a6, d); K1d, K2d, ld = first(Dy, T, a4*ratio, a6, d)
    Kt, Kd, dl = K1t + k2weight*K2t, K1d + k2weight*K2d, lt - ld
    B, C = Kd - Kt + 2*w*ld*dl, Kd - w*ld**2
    return 2*C/(B + np.sqrt(B*B + 4*w*dl**2*C))

# strain relaxation by numerical minimisation, length change from the deformed vector
KT, _, lT = first(Tb, T0, A4, 0, D); KD, _, lD = first(Dy, T0, A4, 0, D)
b2 = NK*D*Tb['th'][2]*thermal(Tb, 2, Tb['Del']/T0)
def tensor(v):
    e = np.zeros((3, 3))
    for vv, (i, j) in zip(v, PAIRS): e[i, j] = e[j, i] = 1e-3*vv
    return e
for _ in range(3):
    n = rng.normal(size=3); n /= np.linalg.norm(n); u = rng.normal(size=3); u /= np.linalg.norm(u)
    r = minimize(lambda v: (b2*n@tensor(v)@n + c44*np.sum(tensor(v)**2))/1e5, np.zeros(3), tol=1e-10)
    assert abs(r.fun*1e5 + w*lT**2*sum((n[i]*n[j])**2 for i, j in PAIRS)) < 1e-5*w*lT**2
    dl = np.linalg.norm(u + tensor(r.x)@u) - 1
    assert abs(dl - 3*lT*sum(n[i]*n[j]*u[i]*u[j] for i, j in PAIRS)) < 3*lT**2  # finite-strain O(lambda^2)

# temperature limits of the rank-4 compensation
x_zero = Dy['q'][4]/(Dy['q'][4] - Tb['q'][4]); x6_zero = Dy['q'][6]/(Dy['q'][6] - Tb['q'][6])
assert abs(xc(1.0, A4, 0, 0) - float(x_zero)) < 1e-10
def hot(ion):
    j2 = int(2*ion['Jr'])
    return sp.Rational(35*fac(4)**3*fac(j2+5), fac(8)*fac(9)*(j2+1)*fac(j2-4))
for ion in (Tb, Dy):
    assert abs(thermal(ion, 4, 0.003)/(float(hot(ion))*0.003**4) - 1) < 1e-3
hT, hD = Tb['thr'][4]*hot(Tb), Dy['thr'][4]*hot(Dy); rr = (Dy['g1r']/Tb['g1r'])**4
x_inf, x_eq = hD*rr/(hD*rr - hT), hD/(hD - hT)
assert abs(xc(3e4, A4, 0, 0) - float(x_inf)) < 1e-3
uT, uD = Tb['th'][4]*thermal(Tb, 4, .003), Dy['th'][4]*thermal(Dy, 4, .003)
assert abs(uD/(uD-uT) - float(x_eq)) < 1e-3 and x_eq > x_zero > x_inf
Ts = np.linspace(10, 1000, 100)
assert np.all(np.diff([xc(T, A4, 0, 0) for T in Ts]) < 0)
assert all(first(Tb, T, A4, 0, D)[2] > 0 and first(Dy, T, A4, 0, D)[2] > 0 for T in Ts)

# exact diagonalisation with self-consistent uniform shear
def density(x, n, e, T, a4, a6, d):
    F = 0.5*c44*np.sum(e**2); force = np.zeros(3)
    for wt, ion in ((x, Tb), (1-x, Dy)):
        t = ion['th']
        H = (-ion['Del']*sum(n[i]*ion['Jv'][i] for i in range(3)) + t[4]*a4*ion['V4']
             + t[6]*a6*ion['V6'] + t[2]*d*sum(e[i]*ion['Q'][i] for i in range(3)))
        E, U = np.linalg.eigh(H); p = np.exp(-(E-E[0])/T); Z = p.sum()
        F += wt*NK*(E[0] - T*np.log(Z)); rho = (U*(p/Z))@U.conj().T
        force += wt*NK*t[2]*d*np.array([np.trace(rho@Q).real for Q in ion['Q']])
    return F, force
def relax(x, n, *par):
    e = np.zeros(3)
    for _ in range(200):
        new = -density(x, n, e, *par)[1]/c44
        done = np.abs(new - e).max() < 1e-13; e = new
        if done: return density(x, n, e, *par)[0], e
    raise AssertionError('strain not converged')
def x_exact(*par):
    return brentq(lambda x: relax(x, n111, *par)[0] - relax(x, n001, *par)[0], 0, 1, xtol=1e-11)
x1 = xc(T0, A4, 0, D); lam1 = x1*lT + (1-x1)*lD
for a6 in (0., A6v):
    xs = [x_exact(T0, s*A4, s*a6, np.sqrt(s)*D) for s in (0.02, 0.01)]
    assert abs(2*xs[1] - xs[0] - xc(T0, A4, a6, D)) < 1e-4
ls = [relax(x1, n111, T0, s*A4, 0, np.sqrt(s)*D)[1].mean()/np.sqrt(s) for s in (0.02, 0.01)]
assert abs((2*ls[1] - ls[0])/lam1 - 1) < 2e-4
par = (T0, A4, 0., D); xe = x_exact(*par); Fe, ee = relax(xe, n111, *par)
for _ in range(4):
    assert density(xe, n111, ee + 1e-4*rng.normal(size=3), *par)[0] > Fe
aT = relax(1, n111, *par)[0] - relax(1, n001, *par)[0]
aD = relax(0, n111, *par)[0] - relax(0, n001, *par)[0]
lTe, lDe = relax(1, n111, *par)[1].mean(), relax(0, n111, *par)[1].mean()
assert aT < 0 < aD and 0 < lDe < ee.mean() < lTe
assert xe < x_exact(T0, A4, 0., 0.)

print(f"inputs: Bex={Bex:.0f} T, A4<r4>={A4:.0f} K, D={D:.0f} K, c44={c44/1e9:.0f} GPa, a={a0*1e10:.1f} A, T={T0:.0f} K")
print(f"N = {N:.4e} m^-3, N kB = {NK/1e6:.4f} MJ/m^3 per K")
for nm, ion in (('Tb', Tb), ('Dy', Dy)):
    y = ion['Del']/T0; o = [thermal(ion, k, y) for k in KS]
    print(f"{nm}: Delta = {ion['Del']:.2f} K, y = {y:.4f}, <O20>,<O40>,<O60> = {o[0]:.3f}, {o[1]:.2f}, {o[2]:.1f}")
    print("   reduced by O_k0(J,J): " + ", ".join(f"{v/Odiag(k, ion['J'], ion['J']):.4f}" for v, k in zip(o, KS)))
    print(f"   alpha<O20> = {ion['th'][2]*o[0]:.4f}, beta<O40> = {ion['th'][4]*o[1]:.5f}, gamma<O60> = {ion['th'][6]*o[2]:.5f}")
print(f"crystal-field K1: Tb {KT/1e6:.3f}, Dy {KD/1e6:.3f} MJ/m^3")
print(f"lambda111 at 300 K: Tb {lT:.4e}, Dy {lD:.4e}; at T=0 both {first(Tb, 1., A4, 0, D)[2]:.4e}")
print(f"-(9/2)c44 lambda^2: Tb {-w*lT**2/1e6:.3f}, Dy {-w*lD**2/1e6:.3f} MJ/m^3")
print(f"quadratic: w dl^2 = {w*(lT-lD)**2/1e6:.4f}, B = {(KD-KT+2*w*lD*(lT-lD))/1e6:.4f}, C = {(KD-w*lD**2)/1e6:.4f} MJ/m^3")
print(f"x0(T=0): rank 4 {x_zero} = {float(x_zero):.4f}, rank 6 {x6_zero} = {float(x6_zero):.4f}")
print(f"high-T <O40>/y^4: Tb {float(hot(Tb)):.1f}, Dy {float(hot(Dy)):.1f}; splitting ratio^4 = {rr}")
print(f"x0(high T) = {float(x_inf):.4f}; with equal splittings {float(x_eq):.4f}")
for T in (100., 200., 250., 300., 350.):
    print(f"T = {T:.0f} K: x0 = {xc(T, A4, 0, 0):.4f}, x_c with strain = {xc(T, A4, 0, D):.4f}")
print(f"at x_c = {x1:.4f}: lambda111 = {lam1:.4e}, strain term = {-w*lam1**2/1e6:.3f} MJ/m^3")
print(f"Dy/Tb rank-4 radial ratio 0.9: x0 = {xc(T0, A4, 0, 0, 0.9):.4f}, x_c = {xc(T0, A4, 0, D, 0.9):.4f}")
print(f"D = 3000 K: x_c = {xc(T0, A4, 0, 3000.):.4f}; A4<r4> = 100 K: x_c = {xc(T0, 100., 0, D):.4f}")
vT, vD = first(Tb, T0, A4, A6v, D), first(Dy, T0, A4, A6v, D); x6 = xc(T0, A4, A6v, D)
print(f"A6<r6> = {A6v:.0f} K: K1 Tb {vT[0]/1e6:.3f}, Dy {vD[0]/1e6:.3f}; K2 Tb {vT[1]/1e6:.3f}, Dy {vD[1]/1e6:.3f} MJ/m^3")
print(f"   x(K1=0) = {xc(T0, A4, A6v, D, k2weight=0):.4f}, x_c = {x6:.4f}, K2(x_c) = {(x6*vT[1]+(1-x6)*vD[1])/1e6:.3f} MJ/m^3")
print(f"exact: x0 = {x_exact(T0, A4, 0., 0.):.4f}, x_c = {xe:.4f}, with A6 variant {x_exact(T0, A4, A6v, D):.4f}")
print(f"exact lambda111: Tb {lTe:.4e}, Dy {lDe:.4e}, alloy {ee.mean():.4e}")
print(f"exact F111-F001: Tb {aT/1e6:.3f}, Dy {aD/1e6:.3f} MJ/m^3")
print(f"exact residue F110-F001 at x_c: {(relax(xe, n110, *par)[0]-relax(xe, n001, *par)[0])/1e6:.4f} MJ/m^3")
print("ALL CHECKS PASSED")
```

Running it gives:

```
<f2> for m=3,2,1,0: ['-2/3', '0', '2/5', '8/15']
<f4> for m=3,2,1,0: ['8/11', '-56/33', '8/33', '16/11']
<f6> for m=3,2,1,0: ['-80/429', '160/143', '-400/143', '1600/429']
Tb3+: J=6, g-1=1/2, O20,O40,O60(J,J)=[66, 5940, 166320]
   q2,q4,q6 = -2/3, 8/11, -80/429
   alpha,beta,gamma = -1/99, 2/16335, -1/891891 = -1.0101e-02, 1.2244e-04, -1.1212e-06
Dy3+: J=15/2, g-1=1/3, O20,O40,O60(J,J)=[105, 16380, 900900]
   q2,q4,q6 = -2/3, -32/33, 400/429
   alpha,beta,gamma = -2/315, -8/135135, 4/3864861 = -6.3492e-03, -5.9200e-05, 1.0350e-06
Ho3+: J=8, g-1=1/4, O20,O40,O60(J,J)=[120, 21840, 1441440]
   q2,q4,q6 = -4/15, -8/11, -800/429
   alpha,beta,gamma = -1/450, -1/30030, -5/3864861 = -2.2222e-03, -3.3300e-05, -1.2937e-06
Er3+: J=15/2, g-1=1/5, O20,O40,O60(J,J)=[105, 16380, 900900]
   q2,q4,q6 = 4/15, 8/11, 800/429
   alpha,beta,gamma = 4/1575, 2/45045, 8/3864861 = 2.5397e-03, 4.4400e-05, 2.0699e-06
inputs: Bex=200 T, A4<r4>=50 K, D=4000 K, c44=50 GPa, a=7.3 A, T=300 K
N = 2.0565e+28 m^-3, N kB = 0.2839 MJ/m^3 per K
Tb: Delta = 134.34 K, y = 0.4478, <O20>,<O40>,<O60> = 25.858, 411.13, 1242.9
   reduced by O_k0(J,J): 0.3918, 0.0692, 0.0075
   alpha<O20> = -0.2612, beta<O40> = 0.05034, gamma<O60> = -0.00139
Dy: Delta = 89.56 K, y = 0.2985, <O20>,<O40>,<O60> = 31.095, 566.86, 2092.7
   reduced by O_k0(J,J): 0.2961, 0.0346, 0.0023
   alpha<O20> = -0.1974, beta<O40> = -0.03356, gamma<O60> = 0.00217
crystal-field K1: Tb -3.573, Dy 2.382 MJ/m^3
lambda111 at 300 K: Tb 1.9776e-03, Dy 1.4948e-03; at T=0 both 5.0476e-03
-(9/2)c44 lambda^2: Tb -0.880, Dy -0.503 MJ/m^3
quadratic: w dl^2 = 0.0524, B = 6.2797, C = 1.8792 MJ/m^3
x0(T=0): rank 4 4/7 = 0.5714, rank 6 5/6 = 0.8333
high-T <O40>/y^4: Tb 22440.0, Dy 125970.0; splitting ratio^4 = 16/81
x0(high T) = 0.3490; with equal splittings 0.7308
T = 100 K: x0 = 0.4888, x_c with strain = 0.4256
T = 200 K: x0 = 0.4311, x_c with strain = 0.3446
T = 250 K: x0 = 0.4132, x_c with strain = 0.3182
T = 300 K: x0 = 0.4000, x_c with strain = 0.2985
T = 350 K: x0 = 0.3901, x_c with strain = 0.2839
at x_c = 0.2985: lambda111 = 1.6389e-03, strain term = -0.604 MJ/m^3
Dy/Tb rank-4 radial ratio 0.9: x0 = 0.3750, x_c = 0.2710
D = 3000 K: x_c = 0.3415; A4<r4> = 100 K: x_c = 0.3478
A6<r6> = -5 K: K1 Tb -3.594, Dy 2.414; K2 Tb 0.229, Dy -0.355 MJ/m^3
   x(K1=0) = 0.3011, x_c = 0.2979, K2(x_c) = -0.181 MJ/m^3
exact: x0 = 0.4111, x_c = 0.3111, with A6 variant 0.3161
exact lambda111: Tb 2.0942e-03, Dy 1.4280e-03, alloy 1.6350e-03
exact F111-F001: Tb -1.488, Dy 0.662 MJ/m^3
exact residue F110-F001 at x_c: 0.0001 MJ/m^3
ALL CHECKS PASSED
```
